# Which changes move charge in a honeycomb channel?

## The model and the question

Consider a small model flake of a two-dimensional honeycomb channel: a single hexagon with one orbital per site. The sites are numbered 0 to 5 around the ring. Even sites form sublattice A, odd sites form sublattice B. Electrons are independent of one another, and each level holds two spins.

The Hamiltonian matrix $H$ has the element $-t$ between nearest neighbours, with an assumed $t$ of 0.1 eV. In the starting state all site energies are equal and set to zero, and there is no hopping $t'$ between second neighbours. A contact holds the chemical potential at $\mu=0$ and the temperature at $T$ = 300 K.

The quantity of interest is the mean number of electrons on site $i$,

$$q_i = 2\,[f(H)]_{ii},\qquad f(E)=\frac{1}{e^{E/k_BT}+1}.$$

**Question.** How does $q_i$ respond, in sign and size, to each of these changes?

1. The bond between sites 0 and 1 is strengthened.
2. The flake with the strengthened bond is heated.
3. A second-neighbour hopping $t'$ is switched on in the uniform flake.
4. The sign of $t'$ is reversed in a flake with a strengthened bond.
5. The energy of site 0 is raised in the uniform flake without $t'$.

## The rule that answers it

Split the Hamiltonian into two parts, $H=K+S$. The part $K$ joins A to B. The part $S$ acts within a sublattice, so it contains the second-neighbour hopping and the site energies. Let $C$ be the diagonal matrix with $+1$ on A and $-1$ on B. Then $C^2=1$ and

$$C(K+S)C=-K+S=-(K-S).$$

**Without $S$**, this reads $CHC=-H$. If $H\psi=E\psi$, then $H(C\psi)=-E\,(C\psi)$, so the levels pair as $+E$ and $-E$. Every hop changes the sublattice, so an odd number of hops cannot return to its starting site. All odd local moments $[H^{2n+1}]_{ii}$ therefore vanish.

**With $S$**, apply the Fermi function to both sides of the first relation. Since $f(-E)=1-f(E)$,

$$C f(K+S)\,C = 1-f(K-S).$$

The matrix $C$ leaves diagonal elements unchanged. Taking them and multiplying by two for spin gives

$$q_i(K,S)+q_i(K,-S)=2 .$$

The deviation $q_i-1$ is thus an odd function of $S$. For $S=0$ it is zero: every site holds one electron on average, whatever the strengths of the A–B bonds and whatever the temperature. This is the Coulson–Rushbrooke theorem. The premises are independent electrons, equal site energies, hopping between A and B, and $\mu$ at the common site energy. Levels at zero energy are covered too, because $f(0)=1/2$.

The first test for any change is therefore: does it alter $K$ or $S$?

## Change 1: strengthen one bond

**Reasoning.** Let the bond 0–1 rise from $t$ to an assumed $t_1$ of 0.15 eV. This alters $K$ and leaves $S=0$. The predicted charge response is zero on every site, including the two at the ends of the bond.

The levels do respond. A trial state with equal amplitude $1/\sqrt6$ on all sites has the energy

$$-\frac{2}{6}(5t+t_1)=-2t-\frac{t_1-t}{3}.$$

The lowest level of the uniform ring is $-2t$. By the variational principle it must fall by at least $(t_1-t)/3$, here 16.7 meV. Pairing then makes the highest level rise by the same amount as the lowest falls.

**Calculation.** Diagonalising the six-by-six matrix gives a lowest level of −222 meV and a highest level of 222 meV. Before the change they were −200 meV and 200 meV. The charges on sites 0, 2 and 3 are 1.0000, 1.0000 and 1.0000. The other three sites follow from the mirror symmetry about the altered bond.

## Change 2: heat the distorted flake

**Reasoning.** Heating changes $f$ but keeps $f(-E)=1-f(E)$. An electron leaving a level at $-E$ has a counterpart entering the level at $+E$, and the two paired states have the same weight on each site. The predicted response is again zero.

**Calculation.** At 400 K, with the strengthened bond kept, the same three sites hold 1.0000, 1.0000 and 1.0000 electrons.

## Change 3: switch on $t'$

**Reasoning.** Return to equal bonds at 300 K and add the matrix element $-t'$ between second neighbours, with an assumed $t'$ of 0.01 eV. This hopping joins A to A and B to B. It belongs to $S$, so the protection is lost.

The ring states are plane waves with phase step $\pi m/3$, and their energies are

$$E_m=-2t\cos\frac{\pi m}{3}-2t'\cos\frac{2\pi m}{3}.$$

The levels are therefore $-2t-2t'$, $-t+t'$ (twice), $t+t'$ (twice) and $2t-2t'$. The four levels nearest to $\mu$ move up by $t'$, which expels electrons. The two outer levels move down by $2t'$, which attracts them. The magnitude of $f'(E)$ decreases with distance from $\mu$, so the inner levels win: the charge falls.

For the size, note that rotation symmetry gives all sites the same charge, $q=\frac13\sum_m f(E_m)$. Expanding to first order in $t'$,

$$q-1\approx\frac{4}{3}\,\bigl[f'(t)-f'(2t)\bigr]\,t'.$$

Because $q-1$ is odd in $t'$, there is no second-order term. The estimate is −0.0101 electrons per site.

**Calculation.** The full matrix function gives $q-1$ = −0.0103, which agrees with the estimate within five percent.

The spectrum also becomes skewed. Counting closed walks of three steps gives the third local moment

$$[H^3]_{ii}=-6t^2t'-2t'^3,$$

which was zero before the change and is negative for $t'>0$.

**How far must the contact level move to restore half filling?** Since $q$ grows with $\mu$, the level must rise from zero. At $\mu=t'$ the inner levels lie symmetrically about $\mu$, and the outer ones leave

$$q-1=\frac13\bigl[f(2t-3t')-f(2t+3t')\bigr]>0.$$

That is already too much charge, so the required $\mu$ lies between 0 and $t'$. Solving for one electron per site gives $\mu$ = 9.60 meV, compared with $t'$ = 10.0 meV.

## Change 4: reverse the sign of $t'$

**Reasoning.** Now start with both the strengthened bond $t_1$ and the positive $t'$, again at $\mu=0$. Reversing $t'$ turns $S$ into $-S$ and leaves $K$ alone. Every deviation $q_i-1$ must change sign and keep its size. The charge on site $i$ thus changes by $2(1-q_i)$, where $q_i$ is the value before the reversal. This prediction needs no expansion in $t'$.

**Calculation.** The mirror symmetry of the flake again leaves three different sites to list.

| Site | $q_i$ for $+t'$ | $q_i$ for $-t'$ | Sum |
|---|---:|---:|---:|
| 0 | 0.99234 | 1.00766 | 2.00000 |
| 2 | 0.99185 | 1.00815 | 2.00000 |
| 3 | 0.98953 | 1.01047 | 2.00000 |

Each row adds up to two, as the rule requires.

## Change 5: raise one site energy

**Reasoning.** Remove $t'$, make all bonds equal to $t$, and raise the energy of site 0 by an assumed $\Delta$ of 0.01 eV. A site energy belongs to $S$, so charge can move. Pairing in the unperturbed flake fixes the sign on every site.

To see this, write the Fermi function as a sum over $\omega_n=(2n+1)\pi k_BT$, taken symmetrically over positive and negative frequencies:

$$f(H)=\frac12+k_BT\sum_n G(i\omega_n),\qquad G(i\omega)=(i\omega-H)^{-1}=-(i\omega+H)(\omega^2+H^2)^{-1}.$$

Here $H$ and $G$ refer to the flake before the site is raised. The matrix $H^2$ stays within a sublattice, while $H$ changes it. Hence $G_{j0}$ is imaginary for $j$ on A and real for $j$ on B. Raising site 0 changes the diagonal element of $G$ on site $j$ by

$$\delta G_{jj}=G_{j0}^2\,\frac{\Delta}{1-\Delta G_{00}}.$$

Since $G_{00}$ is imaginary, adding the terms for $+\omega_n$ and $-\omega_n$ gives

$$\delta q_j=2k_BT\sum_n G_{j0}^2\,\frac{\Delta}{1+\Delta^2|G_{00}|^2}.$$

The square is negative or zero on A and positive or zero on B. For $\Delta>0$, A sites cannot gain charge and B sites cannot lose it. The denominator also shows that the first-order response, obtained by setting it to one, is an upper bound on the magnitude.

For the size on site 0, use first-order perturbation theory. Each ring state has weight $1/6$ on the site, so

$$\delta q_0\approx\frac{2\Delta}{36}\sum_{m,n}\frac{f(E_m)-f(E_n)}{E_m-E_n},$$

where the quotient means $f'(E_m)$ when the energies are equal. With the levels $\pm2t$ (once each) and $\pm t$ (twice each), and with $f_1=f(t)$, $f_2=f(2t)$, the sum becomes

$$\delta q_0\approx\frac{\Delta}{18}\left[8f'(t)+2f'(2t)-\frac{4(1-2f_1)}{t}-\frac{1-2f_2}{2t}+\frac{8(f_2-f_1)}{t}-\frac{8(1-f_1-f_2)}{3t}\right].$$

The predicted change on site 0 is −0.0429 electrons.

**Calculation.** The full matrix function gives these changes:

| Site | Sublattice | $\delta q_j$ |
|---|---|---:|
| 0 | A | −0.0429 |
| 1 and 5, each | B | 0.0140 |
| 2 and 4, each | A | −0.00128 |
| 3 | B | 0.00700 |

The signs alternate between the sublattices as predicted, and the estimate for site 0 agrees within one percent.

## The answers together

| Change | Part altered | Charge response at $\mu=0$ |
|---|---|---|
| Strengthen a bond | $K$ | Zero on every site |
| Heat the distorted flake | Neither | Zero on every site |
| Switch on $t'>0$, equal bonds | $S$ | Each site loses 0.0103 electrons |
| Reverse $t'$ | Sign of $S$ | Each deviation from one changes sign |
| Raise site 0 | $S$ | A loses, B gains; site 0 loses 0.0429 electrons |

The electron numbers belong to the model with its assumed parameters. The zero responses and the sign reversal follow from the premises of the rule for any bipartite lattice.